Dear Ingrid,

The spin-filter law for your slow secondary electrons assumes that an electron keeps its spin until it is lost from the beam. Here is what changes when it may flip and travel on. For an unpolarized beam entering a ferromagnetic layer, the transmitted polarization drops from $T$ to

$$P \simeq T-\frac{w}{\kappa}\,T^2 ,$$

where $w$ is the flip rate per unit path and $\kappa$ measures the filter strength. In a model with an assumed $w$ of 0.05 per nm, a film of 2 nm loses 6.1% of its polarization signal for Fe and 9.5% for Ni.

**Where the assumption enters**

"Up" means the majority spin, and polarization is positive when up electrons prevail. The electrons form one energy group just above the vacuum level, move along the surface normal, and are not replenished inside the filter layer. The attenuation lengths $\lambda_\uparrow$ and $\lambda_\downarrow$ describe losses from this group. A flip leaves the electron in the group, and I take it to be equally likely in both directions. The two currents then obey

$$\frac{dI_\uparrow}{dz}=-\frac{I_\uparrow}{\lambda_\uparrow}-w(I_\uparrow-I_\downarrow),\qquad
\frac{dI_\downarrow}{dz}=-\frac{I_\downarrow}{\lambda_\downarrow}+w(I_\uparrow-I_\downarrow).$$

Define

$$s=\frac12\left(\frac1{\lambda_\downarrow}+\frac1{\lambda_\uparrow}\right),\qquad
\kappa=\frac12\left(\frac1{\lambda_\downarrow}-\frac1{\lambda_\uparrow}\right),$$

and take $\kappa>0$. With $I=I_\uparrow+I_\downarrow$ and $D=I_\uparrow-I_\downarrow=PI$, the sum and difference of the two equations are

$$\frac{dI}{dz}=-sI+\kappa D,\qquad \frac{dD}{dz}=\kappa I-(s+2w)D .$$

The mean loss $s$ cancels from the equation for the ratio $P=D/I$:

$$\frac{dP}{dz}=\kappa(1-P^2)-2wP .$$

The usual law comes from deleting the last term. Then $\operatorname{artanh}P$ grows linearly with depth, and after thickness $d$ an initial polarization $P_0$ has become

$$F=\frac{P_0+T}{1+P_0T},\qquad T=\tanh(\kappa d).$$

**The first correction**

Write $P=F+wG$ and keep terms linear in $w$:

$$\frac{dG}{dz}=-2\kappa FG-2F,\qquad G(0)=0 .$$

The function $1-F^2$ solves the homogeneous equation, so set $G=(1-F^2)g$. This leaves

$$\frac{dg}{dz}=-\frac{2F}{1-F^2}=-\frac1\kappa\frac{d}{dz}\left(\frac1{1-F^2}\right).$$

Integrating from the entrance face gives, for $|P_0|<1$,

$$P= F-\frac{w}{\kappa}\,\frac{F^2-P_0^2}{1-P_0^2}+O(w^2).$$

For $P_0=0$ this is the formula at the top of the letter. The fraction of the signal lost is then $wT/\kappa$. Because $\tanh x\le x$ and $\tanh x\le 1$ for positive $x$, this fraction exceeds neither $wd$ nor $w/\kappa$. For $\kappa d\to0$ it approaches $wd$, whatever the filter strength. For a thick film it approaches $w/\kappa$, so a weak filter suffers more.

The sign of the correction can change if your beam enters with minority polarization, $P_0<0$. Flips pull $P$ towards zero, which raises it while it is negative and lowers it once it is positive. The two effects cancel to first order where $F=-P_0$, that is, at $\kappa d=2\operatorname{artanh}|P_0|$.

For an unpolarized incident beam, the equation with flips also has a closed solution:

$$P=\frac{\kappa\tanh(qd)}{q+w\tanh(qd)},\qquad q=\sqrt{\kappa^2+w^2}.$$

I use it below to check the first-order numbers.

**The transverse component**

Without flips, the up and down amplitudes of a coherent spin state decay as $e^{-z/2\lambda_\uparrow}$ and $e^{-z/2\lambda_\downarrow}$. Their product, which carries the transverse spin, therefore decays as $e^{-sz}$. Exchange precession turns this component, but leaves its length unchanged if all electrons precess through the same angle. Dividing by the transmitted intensity gives

$$P_\perp(d)=P_\perp(0)\,\frac{\sqrt{1-T^2}}{1+P_0T}.$$

The factor is $\sqrt{1-T^2}$ alone when the incident beam has no longitudinal polarization.

Now let the flips be isotropic, so that every component of the spin density has the additional decay rate $2w$. Then

$$\frac{dP_\perp}{dz}=-(2w+\kappa P)P_\perp .$$

For $P_0=0$, insert $P=\tanh(\kappa z)-(w/\kappa)\tanh^2(\kappa z)$ and integrate. To first order,

$$P_\perp(d)= P_\perp(0)\sqrt{1-T^2}\left[1-w\left(d+\frac T\kappa\right)\right].$$

The fractional loss exceeds the longitudinal one by $wd$.

**Emission from the ferromagnet itself**

Here the source lies inside the metal. Let $n_\uparrow$ and $n_\downarrow$ electrons per unit depth join the outward stream, uniformly through a thick sample. The stream reaching the surface is steady, so gain balances loss:

$$\frac{I_\uparrow}{\lambda_\uparrow}+w(I_\uparrow-I_\downarrow)=n_\uparrow,\qquad
\frac{I_\downarrow}{\lambda_\downarrow}-w(I_\uparrow-I_\downarrow)=n_\downarrow .$$

Solving the pair gives

$$P=\frac{n_\uparrow\lambda_\uparrow-n_\downarrow\lambda_\downarrow}
{n_\uparrow\lambda_\uparrow+n_\downarrow\lambda_\downarrow+2w\lambda_\uparrow\lambda_\downarrow(n_\uparrow+n_\downarrow)} .$$

At $w=0$ this is the familiar result for a thick emitter. Flips leave the numerator alone, so they reduce the polarization without reversing it. The first-order fractional loss is

$$\epsilon=\frac{2w\lambda_\uparrow\lambda_\downarrow(n_\uparrow+n_\downarrow)}{n_\uparrow\lambda_\uparrow+n_\downarrow\lambda_\downarrow}.$$

**Numbers for Fe and Ni**

I need a model for the attenuation lengths. Assume

$$\frac1{\lambda_\sigma}=\sigma_0+\sigma_d h_\sigma ,$$

where $h_\sigma$ is the number of empty $d$ states of spin $\sigma$ per atom. The assumed coefficients are $\sigma_0$ = 0.5 per nm and $\sigma_d$ = 0.7 per nm. Let $N$ be the number of $3d$ and $4s$ electrons per atom, 8 for Fe and 10 for Ni, and assume that one of them lies outside the $d$ shell. Then $h_\uparrow+h_\downarrow=11-N$.

The compiled spin moments (Ekholm 2018) are 2.13 Bohr magnetons per atom for Fe and 0.57 for Ni. Call this number $m$ and assign the whole moment to the $d$ shell, so that $h_\downarrow-h_\uparrow=m$. The filter strength becomes $\kappa=\sigma_d m/2$. For the thick emitter, assume also that the secondaries are drawn evenly from the $N$ electrons, which gives $n_\uparrow/n_\downarrow=(N+m)/(N-m)$.

With the same assumed flip rate in both metals, the model gives:

| Quantity | Fe | Ni |
|---|---:|---:|
| $\lambda_\uparrow$ (nm) | 1.24 | 1.54 |
| $\lambda_\downarrow$ (nm) | 0.436 | 0.953 |
| $\kappa$ (1/nm) | 0.746 | 0.200 |
| Transmitted $P$, no flips | 0.904 | 0.379 |
| Transmitted $P$, first order in $w$ | 0.849 | 0.343 |
| Transmitted $P$, closed solution | 0.851 | 0.345 |
| Thick emitter $P$, no flips | 0.662 | 0.288 |
| Thick emitter $P$, with flips | 0.627 | 0.258 |

The transmission rows refer to an unpolarized incident beam and the film thickness given at the start. In both metals the first-order formula slightly overstates the loss, as the closed solution shows. For the transverse component, the first-order loss is 16% in Fe and 20% in Ni. For the thick emitter, $\epsilon$ is 5.7% in Fe and 12% in Ni.

These percentages scale linearly with $w$, so you can replace my assumed rate with your own. To keep the first-order loss in transmission below one twentieth of the signal, $w$ must stay below $\kappa/(20T)$. In this model that is 0.0413 per nm for Fe and 0.0263 per nm for Ni.

For Co, insert its own $m$ into $\kappa=\sigma_d m/2$. Since $\tanh x/x$ falls as $x$ grows, any moment between those of Ni and Fe gives a transmission loss between their two values, at the same $\sigma_d$, $w$ and $d$.

**What this does to your analysis**

A small loss of polarization can produce a larger error in the fitted filter strength. Suppose you take the transmitted $P$ and invert the flip-free law to obtain $\kappa_{\rm fit}=\operatorname{artanh}(P)/d$. Applied to the closed solution, this puts $\kappa$ too low by 16% for Fe and 9.8% for Ni. Fe has the smaller fractional loss of polarization but the larger error in $\kappa$, because its $T$ lies closer to 1, where the inverse hyperbolic tangent is steep.

A thickness series separates the two parameters. For unpolarized incidence, the equation for $dP/dz$ gives an initial slope of $\kappa$, with no contribution from $w$. At large thickness $P$ levels off at $P_s$, where the derivative vanishes:

$$w=\kappa\,\frac{1-P_s^2}{2P_s}.$$

Without flips $P_s=1$. With the assumed flip rate, the model plateaus are 0.935 for Fe and 0.780 for Ni. Fit the slope from your thinnest films first, then use the plateau to find the flip rate.

With best wishes,

Henrik